Field-Ionisation Width of a Two-Dimensional Exciton by Complex Scaling

**Scaling and symmetry**

An exciton confined to a plane, with reduced mass μ and relative permittivity ε, has one length and one energy formed from μ, ε, e and ħ:

a = 4πε₀εħ²/(μe²),  E_h = ħ²/(μa²).

An in-plane field F adds one dimensionless number,

f = eFa/E_h.

Every complex energy of the model is therefore E = E_h g(f). Reflection x → −x reverses the field, so g is even in f. The perturbation series of the ground level contains even powers of f with real coefficients, because the field-free Hamiltonian and the perturbation are real. No single term of that series gives a decay rate, so the width is found here from a calculation that admits the escaping wave.

**Model**

The bands are isotropic and parabolic. Both carriers move in a plane of zero thickness and attract each other by the ordinary 1/r law. With F along x, the electron has potential energy +eFx_e and the hole −eFx_h. Their sum is eFx, with x = x_e − x_h. The pair is neutral, so its centre of mass moves freely and drops out:

H = −ħ²∇²/(2μ) − e²/(4πε₀εr) + eFx.

Lengths are now measured in a and energies in E_h. Since e²/(4πε₀εa) = E_h by the definition of a,

H = −½∇² − 1/r + fx.

At f = 0 the ground state is exp(−2r): the kinetic term gives −½(4 − 2/r) = −2 + 1/r, and the attraction cancels 1/r. The level is −2.

Take f > 0; a negative f only mirrors the picture. The potential then falls without limit towards x → −∞, and the level becomes a resonance, E = E_R − iΓ/2. Its amplitude varies as exp(−iEt/ħ), so its probability decays as exp(−Γt/ħ).

**Rotation and parabolic coordinates**

Replace r by r e^{iθ}. Each derivative gains e^{−iθ}, so

H_θ = −½e^{−2iθ}∇² − e^{−iθ}/r + e^{iθ}fx.

An outgoing wave, which is not square-integrable on the real axis, can become square-integrable on the rotated one.

Parabolic coordinates turn all terms into polynomials. Set x + iy = (u + iv)²/2, which means

x = (u² − v²)/2,  y = uv,  r = (u² + v²)/2.

The map is conformal with squared scale factor u² + v², hence

∇² = (∂²/∂u² + ∂²/∂v²)/(u² + v²).

Multiply H_θψ = Eψ by e^{iθ}(u² + v²). The kinetic phase becomes e^{−iθ}. The Coulomb term becomes the constant −2. The field term becomes e^{2iθ}f(u² − v²)(u² + v²)/2. With T_q = −½∂²/∂q²,

[e^{−iθ}(T_u + T_v) − 2 + e^{2iθ}(f/2)(u⁴ − v⁴)]ψ = E e^{iθ}(u² + v²)ψ.

The points (u,v) and (−u,−v) are the same place, so ψ is unchanged when both signs flip. The ground state is also even in y, that is, under v → −v. It is therefore even in u and in v separately.

**The allowed angles**

Without rotation, ψ = U(u)V(v) separates the equation:

−½U″ − Eu²U + (f/2)u⁴U = Z₁U,
−½V″ − Ev²V − (f/2)v⁴V = Z₂V,
Z₁ + Z₂ = 2.

At large distance U ~ exp(−√f u³/3), and the outgoing V ~ exp(+i√f v³/3). Since r ∝ u² + v², rotating r by θ rotates u and v by θ/2, and their cubes by 3θ/2. The moduli become

|U| ~ exp[−√f u³ cos(3θ/2)/3],
|V| ~ exp[−√f v³ sin(3θ/2)/3].

Both decay for 0 < θ < π/3. Inside this window the exact resonance energy does not depend on θ, because the rotation continues one and the same solution.

**Matrices**

Use harmonic-oscillator functions of frequency ω = 2 and even index n = 0, 2, …, 2N − 2 in each coordinate. At f = 0 and θ = 0 the first product function is exp(−u² − v²) = exp(−2r), the exact ground state. The one-dimensional elements are

⟨n|q²|n⟩ = (2n + 1)/(2ω),
⟨n|q²|n+2⟩ = √[(n + 1)(n + 2)]/(2ω),
T = ω(n + ½) − ½ω²q².

The last line follows because T + ½ω²q² is the oscillator Hamiltonian. The matrix of q⁴ is the square of that of q². Form this square with at least one extra even function and then truncate, or the last diagonal element will miss a term.

Let K, W and D be the N² × N² matrices of T_u + T_v, u² + v² and u⁴ − v⁴. The problem is

Ac = EBc,
A = e^{−iθ}K − 2 + e^{2iθ}(f/2)D,
B = e^{iθ}W.

A and B are complex symmetric, not Hermitian, so the left eigenvector is cᵀ without conjugation. For an approximate vector c + δ,

(c + δ)ᵀ(A − EB)(c + δ) = δᵀ(A − EB)δ,

because (A − EB)c = 0 and its transpose also vanishes. The quotient

E = cᵀAc/(cᵀBc)

therefore has an error of second order in δ. That error is complex and has no fixed sign, so the quotient is stationary but bounds neither E_R nor Γ.

Differentiating (A − EB)c = 0 with respect to θ and multiplying by cᵀ removes the term in dc/dθ, which leaves

dE/dθ = cᵀ(A′ − EB′)c/(cᵀBc),
A′ = −ie^{−iθ}K + ife^{2iθ}D,  B′ = iB.

This residual costs a few matrix–vector products and vanishes for a complete basis.

**Pseudocode**

    input f, θ, N
    build sparse K, W, D; form A and B
    σ ← −2 − 21f²/256
    c ← first basis vector
    repeat twice:
        factorise A − σB
        repeat five times:
            solve (A − σB)c_new = Bc
            c ← c_new/‖c_new‖
        E ← cᵀAc/(cᵀBc)
        σ ← E + 10⁻⁷
    evaluate dE/dθ
    repeat for several θ and growing N
    return E_R = Re E, Γ = −2 Im E

Each solve multiplies the share of another eigenvector, of energy E_j, relative to the wanted one, by |E − σ|/|E_j − σ|. The small offset in the second shift avoids an exactly singular matrix.

**Cost**

A row of A has at most nine non-zero elements: the diagonal, and two neighbours on each side in each coordinate. Ordered by u and then v, the half-bandwidth is 2N. Banded elimination without pivoting needs about N²(2N)² = 4N⁴ multiplications, against N⁶/3 for dense elimination. At N = 40 these are 1.0 × 10⁷ and 1.4 × 10⁹.

**Weak field: the level shift**

The starting shift σ comes from second-order perturbation theory. The first-order energy vanishes by reflection, and the first-order function, per unit f, obeys

(H₀ + 2)ψ₁ = −xψ₀.

Try ψ₁ = C g(r) cos φ e^{−2r}, where ψ₀ = C e^{−2r}. Inserting it, the terms in g and g/r cancel and

−½(g″ + g′/r − g/r²) + 2g′ = −r.

For g = αr + βr² the bracket equals 3β, so −3β/2 + 2α + 4βr = −r. This gives β = −1/4 and α = 3β/4 = −3/16. Normalisation requires 2πC²∫r e^{−4r}dr = 2πC²/16 = 1, so C² = 8/π. The angular integral of cos²φ is π, and

E₂ = ⟨ψ₀|x|ψ₁⟩ = 8∫₀^∞ r²(αr + βr²)e^{−4r}dr
 = 8(6α/256 + 24β/1024) = (3/16)(α + β) = −21/256.

Thus E_R = −2 − (21/256)f² + … . The rotated matrices at f = 0.05 give (E_R + 2)/f² = −0.08209, against −21/256 = −0.08203.

**Weak field: the width**

Let Ω = √(−2E), which is 2 at zero field. At small v, V is the oscillator ground state, with V² = (Ω/π)^{1/2}exp(−Ωv²) and Z₂ ≈ Ω/2. Under the barrier V″ = p²V, with

p² = Ω²v² − fv⁴ − Ω,
p ≈ p₀ − Ω/(2p₀),  p₀ = v√(Ω² − fv²).

Take a matching point v with 1/Ω ≪ v² ≪ √(Ω/f), a range that exists for weak fields. There p₀² ≫ Ω, and V still has its oscillator form. Between v and the outer turning point v_t ≈ Ω/√f,

∫p₀dv = (Ω² − fv²)^{3/2}/(3f) ≈ Ω³/(3f) − Ωv²/2,
∫Ω/(2p₀)dv = ½ arcosh[Ω/(√f v)] ≈ ½ ln[2Ω/(√f v)].

The semiclassical connection to an outgoing wave gives the current Im(V*V′) on one side:

J = V²p exp(−2∫p dv)
 = (Ω/π)^{1/2}e^{−Ωv²} · Ωv · e^{−2Ω³/(3f) + Ωv²} · 2Ω/(√f v)
 = 2Ω²√[Ω/(πf)] exp[−2Ω³/(3f)].

The matching point cancels, as it must. Multiply the V equation by V*, integrate at real E and take the imaginary part. The two outgoing currents give Im Z₂ = −½(2J) = −J.

The first-order quartic corrections to Z₁ and Z₂ are +3f/(8Ω²) and −3f/(8Ω²), and they cancel in the sum. The condition Z₁ + Z₂ = 2 becomes Ω − iJ = 2, so Ω = 2 + iJ. Then E = −Ω²/2 ≈ −2 − 2iJ and Γ = 4J:

Γ → 32√[2/(πf)] exp[−16/(3f)],  f → 0.

The shift of Ω of order f² changes the exponent by order f, which vanishes in the limit. The ratio of the computed width to this formula was taken at f = 0.3, 0.4, 0.5 and 0.6, and its logarithm was extrapolated by a cubic to f = 0. The result is a ratio of 0.973; these fields lie far from the limit, so the extrapolation is good only to about 3 per cent. Solving the separated equations in high-precision arithmetic at f = 0.08, 0.12, 0.16 and 0.2 gives ratios 0.954, 0.932, 0.909 and 0.887, which extrapolate to 1.000.

**Worked example**

Take rough parameters for a GaAs quantum well: electron mass 0.067 m₀, in-plane hole mass 0.11 m₀, ε = 12.9. Then

μ = 0.067 × 0.11/(0.067 + 0.11) m₀ = 0.0416 m₀,
a = 16.39 nm,  E_h = 6.809 meV,
E_h/(ea) = 4.153 kV/cm.

The ideal binding energy is 2E_h = 13.62 meV. A field of 2.50 kV/cm gives f = 2.50/4.153 = 0.602. With N = 40 and θ = 0.55 rad,

E_R = −2.034051 E_h,  Γ = 0.0030145 E_h.

The level shifts by −0.034051 × 6.809 = −0.232 meV. The quadratic formula gives −0.202 meV, so higher orders matter at this field. The width is

Γ = 0.0030145 × 6.809 meV = 0.0205 meV,

and the lifetime is ħ/Γ = 32.1 ps. The weak-field formula gives 0.0318 meV, which is 55 per cent too large here.

At θ = 0.55 rad the basis scan reads:

N = 6: Γ = 0.003225 E_h, |dE/dθ| = 2.6 × 10⁻³ E_h
N = 10: Γ = 0.003013 E_h, |dE/dθ| = 2.1 × 10⁻⁵ E_h
N = 16: Γ = 0.0030145 E_h, |dE/dθ| = 2.9 × 10⁻⁸ E_h

Over five angles from 0.40 to 0.70 rad, the largest departure from the energy at 0.55 rad is 4.1 × 10⁻⁶ E_h for N = 12 and 4.9 × 10⁻⁹ E_h for N = 20. For N = 40 it is at rounding level. These figures measure the numerical solution of the model, not its accuracy for a material.

**The same width without rotation**

The separated equations can also be solved on the real axis. Write each even factor as Σa_k q^{2k}, with s = −1 for U and s = +1 for V:

a_{k+1} = −(2Za_k + 2Ea_{k−1} + sfa_{k−2})/[(2k + 2)(2k + 1)].

At v = 8 impose the outgoing condition V′/V = ik − k′/(2k), where k² = 2Z₂ + 2Ev² + fv⁴. At u = 5 impose the corresponding decaying condition on U. The series has large cancelling terms, so it was summed with 100 digits, and Newton's method was applied to E and Z₁. The result is Γ = 0.0030145 E_h, equal to the rotated value to the digits shown.

The link between Γ and decay can be seen in time. At the stronger field f = 1.2 the rotated calculation gives Γ = 0.1097 E_h. The field-free ground state was then evolved with the unrotated matrices (θ = 0, 12 functions of u and 80 of v). Between times 3 and 7 ħ/E_h, a straight-line fit to the logarithm of the survival probability gives a rate of 0.108 E_h/ħ. With 105 functions of v the same fit gives 0.112 E_h/ħ, a shift of about 4 per cent, so neither of these bases is converged. With 160 to 320 functions of v the fitted rate settles at 0.110 E_h/ħ, within about 0.3 per cent of Γ/ħ.

**Stability and failure modes**

*Angle too small.* At θ = 0 the matrices are real, A is symmetric and B is positive definite, so all eigenvalues are real and the width is lost. At θ = 0.05 rad, even with N = 40, Γ = 0.003107 E_h, which is 3 per cent too large. The error falls slowly and changes sign with the basis: N = 30 gives 0.003264 E_h and N = 50 gives 0.002977 E_h.

*Angle too large.* At θ = 1.20 rad, beyond π/3 = 1.047, the iteration returns Γ = −0.80 E_h. This number has no meaning as a decay width of the exciton, and it is not even the eigenvalue nearest the starting shift. That eigenvalue has Γ = −0.48, +0.25 and +0.10 E_h for N = 30, 40 and 50, so the failure shows as a lack of stability in N and θ, not always as a negative width.

*Unequal bases.* The u factor describes the confined direction, but it still needs many functions as θ nears π/3, where its cubic decay weakens. At θ = 0.70 rad, 14 functions of u and 28 of v leave an error of 6.9 × 10⁻⁷ E_h. Raising the u set to 28 reduces it to 1.3 × 10⁻¹¹ E_h.

*Very weak fields.* The solver controls the absolute error of E, while Γ falls exponentially. An energy error δ can change Γ by up to 2δ, so convergence must be judged against Γ and not against the binding energy.

*Wrong eigenvalue.* Inverse iteration, once converged, finds the level nearest the shift. At strong field, or for another potential, raise f in steps and use each energy as the next shift.

**Reading the numbers for a real well**

In the ideal model the width at other fields is:

1.5 kV/cm: 8.9 × 10⁻⁵ meV
2.0 kV/cm: 2.8 × 10⁻³ meV
3.0 kV/cm: 0.073 meV
4.0 kV/cm: 0.32 meV

Between 2 and 3 kV/cm Γ grows on average as F⁸. Because E_h ∝ μ/ε² and f ∝ ε³/μ², and Γ depends steeply on f, errors in the parameters are strongly amplified. At 2.5 kV/cm, lowering μ by 10 per cent gives 0.078 meV and raising it by 10 per cent gives 0.0043 meV. Replacing the static permittivity by a rough high-frequency value of 10.9 gives 1.3 × 10⁻⁴ meV. The hole mass 0.11 m₀ leaves out the mixing of heavy and light holes. A four-band Luttinger model of a well with infinite barriers gives about 0.14 m₀, which raises μ by 9 per cent and lowers the ideal width to about 0.005 meV. The finite-well figures below keep 0.11 m₀.

Real GaAs wells break the assumption of zero thickness. For a 5 nm well with infinite barriers, average the attraction over sine-squared electron and hole densities. If P(s) is the resulting distribution of their separation s, in units of the well width L, the rotated potential is

V(re^{iθ}) = −∫₀¹ P(s)ds/√(e^{2iθ}r² + s²L²).

The equation was multiplied by e^{iθ}(u² + v²), so the matrix of e^{iθ}(u² + v²)V(re^{iθ}) replaces the constant −2. It is found in the same kind of basis by Gauss–Hermite quadrature, with 24 functions per coordinate. The zero-field binding, from a radial finite-difference calculation, falls from 13.6 to 10.1 meV. The width at 2.5 kV/cm rises to 0.31 meV, 15 times the ideal value. The ideal width is thus a benchmark for the algorithm, not a prediction for such a well. Finite barriers, which let the carriers spread further, are still left out.

Other effects can be sized at 10 K. A rough acoustic-phonon broadening of 5 μeV/K gives 0.05 meV, more than the ideal width but less than that of the 5 nm well. The thermal energy is 0.86 meV, well below the binding. At 300 K it is 25.9 meV, above the binding, and a picture of field ionisation alone no longer suffices. The field is 0.6 per cent of a rough breakdown field of 0.4 MV/cm. For a gap of about 1.5 eV, integrating the decay constant of a symmetric two-band model across the gap gives an interband tunnelling factor of about exp(−8500), which is negligible. The single-exciton model also requires a low density. One pair per a² is 3.7 × 10¹¹ cm⁻², but at this field the tunnelling exit lies about 3a (50 nm) away, so the width needs a density well below one pair per π(3a)², about 1 × 10¹⁰ cm⁻². Break-up of excitons by free carriers heated in the in-plane field is also left out.
